POLARISATION OF A SPIN SPIRAL FROM THE INHOMOGENEOUS MAGNETOELECTRIC INVARIANT

1. Result

Let a magnetic insulator carry the spiral

M(x) = M₁ e₁ cos(Q·x) + M₂ e₂ sin(Q·x) + M₃ e₃,

where e₁, e₂ and e₃ = e₁ × e₂ are orthonormal and M₁, M₂, M₃ are constants. Let polarisation and magnetisation be coupled by the energy density

f = P²/(2χₑ) + γ P·[M(∇·M) − (M·∇)M] − P·E, with χₑ > 0.

At zero macroscopic field E, the polarisation averaged over one period is

P₀ = γ χₑ M₁ M₂ (e₃ × Q).   (1)

Four properties follow.

(a) A sinusoidal modulation, M₂ = 0, has P₀ = 0.
(b) A proper screw, Q parallel to e₃, has P₀ = 0.
(c) A cycloid, Q in the plane of e₁ and e₂, has |P₀| = |γ| χₑ |M₁ M₂| |Q|. The vector P₀ lies in the rotation plane, perpendicular to Q.
(d) Reversing the sense of rotation reverses P₀.

The uniform component M₃ does not enter P₀. For M₃ = 0 and E = 0 the polarisation that minimises f is the same at every point, so that (1) then holds locally as well as on average.

2. Premises and conventions

Units are SI. The susceptibility χₑ contains the vacuum permittivity: without magnetic order, P = χₑE. The coefficient γ has the unit V m²/A².

The field M(x) is a smooth magnetic order parameter. In a ferromagnetic arrangement it is the magnetisation. In an antiferromagnetic one it is the sublattice magnetisation with the alternating sign removed, and Q is then the wave vector of this envelope. In both cases M is taken to be odd under time reversal and to transform as an axial vector under rotations and inversion of space. Thus inversion turns M(x) into M(−x), and P(x) into −P(−x).

The medium without magnetic order is taken to be homogeneous and symmetric under time reversal, inversion, and joint rotations of positions, P and M. The coupling energy is kept to first order in P, second order in M and first order in gradients.

The polarisation has the period of the spiral, and E is uniform and held fixed by electrodes. The energy is minimised with respect to P at given M. This stationarity condition is also necessary at a joint minimum over P and M, so (1) holds there with the equilibrium values of M₁, M₂ and Q.

Angle brackets denote the average over one period of the phase θ = Q·x. A prime denotes d/dθ. Repeated indices are summed.

3. Proof

The form of the coupling

A term of the type P M M without a gradient changes sign under inversion, because P is odd and M is even. One gradient supplies a second change of sign, so terms with one P, two factors M and one gradient are allowed by inversion. They are also allowed by time reversal, because they contain M twice.

The gradient can be placed on M. If it acts on P, then

(∂ₖPᵢ) Mⱼ Mₗ = ∂ₖ(Pᵢ Mⱼ Mₗ) − Pᵢ ∂ₖ(Mⱼ Mₗ),

and the first term on the right averages to zero because it is the derivative of a periodic function. The coupling is therefore a sum of terms Pᵢ Mⱼ ∂ₖMₗ with constant coefficients.

Joint rotational symmetry requires these coefficients to form an isotropic tensor of rank four. Such a tensor is a linear combination of δᵢⱼδₖₗ, δᵢₖδⱼₗ and δᵢₗδⱼₖ. The corresponding contractions are

(P·M)(∇·M),  P·∇(M²)/2,  P·(M·∇)M.

With coefficients a, b and c, the coupling is P·G, where

G = a M(∇·M) + (b/2) ∇(M²) + c (M·∇)M.

Define

V = M(∇·M) − (M·∇)M,  γ = (a − c)/2,  s = (a + c)/2.

Since a = s + γ and c = s − γ,

G = γV + s[M(∇·M) + (M·∇)M] + (b/2) ∇(M²).

By the product rule, the i-th component of the square bracket is ∂ⱼ(MᵢMⱼ). The last two terms of G are thus total derivatives. Every component of M depends on position through θ alone, so for any periodic function g(θ)

⟨∂ⱼg⟩ = Qⱼ ⟨g′⟩ = Qⱼ [g(2π) − g(0)]/(2π) = 0.

Hence

⟨G⟩ = γ⟨V⟩.   (2)

The coupling to the mean polarisation is governed by the single invariant γ P·V, even if a, b and c are independent. The energy density in section 1 is the case b = 0, c = −a.

Minimisation over the polarisation

Write P(x) = P̄ + p(x), with ⟨p⟩ = 0. The cross term between P̄ and p in P² has zero mean, and so has p·E. Using (2), the mean energy density becomes

⟨f⟩ = P̄²/(2χₑ) + γ P̄·⟨V⟩ − P̄·E + w,

w = ⟨p²⟩/(2χₑ) + ⟨p·G⟩.

The quantity w does not contain P̄. If a gradient energy of P or the electrostatic energy of the bound charge −∇·p is included, it too depends on p alone and belongs in w. The mean polarisation can therefore be found separately.

Setting the derivative with respect to P̄ to zero gives

P̄/χₑ + γ⟨V⟩ − E = 0,

P̄ = χₑE − γχₑ⟨V⟩.   (3)

Because χₑ is positive, ⟨f⟩ is a convex quadratic function of P̄ and this stationary point is its minimum. The spontaneous part is

P₀ = −γχₑ⟨V⟩.   (4)

Evaluation for the spiral

For a field that depends on position through θ, the chain rule gives ∂ⱼM = QⱼM′. Therefore

∇·M = Q·M′,  (M·∇)M = (Q·M)M′,

V = M(Q·M′) − M′(Q·M).

The identity A × (B × C) = B(A·C) − C(A·B), with A = Q, B = M and C = M′, turns this into

V = Q × (M × M′).   (5)

For the spiral,

M = M₁e₁ cos θ + M₂e₂ sin θ + M₃e₃,

M′ = −M₁e₁ sin θ + M₂e₂ cos θ.

The rotating components contribute to M × M′ the two terms

(M₁e₁ cos θ) × (M₂e₂ cos θ) = M₁M₂ e₃ cos²θ,

(M₂e₂ sin θ) × (−M₁e₁ sin θ) = M₁M₂ e₃ sin²θ,

where e₂ × e₁ = −e₃ was used in the second line. Their sum is M₁M₂e₃, without any dependence on θ.

The uniform component contributes, through e₃ × e₁ = e₂ and e₃ × e₂ = −e₁,

M₃e₃ × M′ = −M₃(M₁e₂ sin θ + M₂e₁ cos θ).

Inserting both parts into (5) gives

V = M₁M₂ (Q × e₃) − M₃ Q × (M₁e₂ sin θ + M₂e₁ cos θ).   (6)

The second term averages to zero over a period. With Q × e₃ = −(e₃ × Q),

⟨V⟩ = −M₁M₂ (e₃ × Q).   (7)

Substitution of (7) into (4) gives P₀ = γχₑM₁M₂ (e₃ × Q), which is (1). The minus sign from minimisation and the minus sign in (7) cancel, so the positive sign in (1) belongs to the coupling written as +γ P·V.

For M₃ = 0, equation (6) shows that V is uniform. With the energy density of section 1 and E = 0, pointwise minimisation gives P(x) = −γχₑV, which is then uniform and equal to P₀. This proves the local statement in section 1.

4. Consequences

Sinusoid, screw and cycloid

If M₂ = 0, the factor M₁M₂ vanishes, which proves (a). If Q is parallel to e₃, the vector product vanishes, which proves (b). In general, with ϑ the angle between e₃ and Q,

|P₀| = |γ| χₑ |M₁M₂| |Q| sin ϑ.   (8)

For a cycloid ϑ is a right angle and sin ϑ = 1. The vector e₃ × Q is perpendicular both to e₃ and to Q, so it lies in the rotation plane and is normal to Q. This proves (c).

For a plane of rotation tilted between these two cases, split Q into a part along e₃ and a part in the rotation plane. The first part drops out of e₃ × Q, so the polarisation is that of a cycloid whose wave vector is the second part.

Reversal of the rotation sense

For positive M₁ and M₂, the rotating part of M turns from e₁ towards e₂ as θ increases. Replacing M₂ by −M₂ at fixed Q reverses this sense, and (1) changes sign. This proves (d).

Replacing Q by −Q at fixed M₂ gives the same reversed spiral, since cos θ is even and sin θ is odd. Making both replacements restores the original field M(x). Correspondingly, P₀ contains the product M₂Q, which changes sign under either replacement and is unchanged under both.

General amplitudes

Let the modulated part be A cos θ + B sin θ, with constant vectors A and B that need not be perpendicular. Then M × M′ = A × B for this part, by the same sum of cos²θ and sin²θ. Equations (4) and (5) give

P₀ = γχₑ (A × B) × Q.   (9)

Two modulations along one common direction have A × B = 0 whatever their relative phase, and they give no mean polarisation. Equation (1) is recovered with A = M₁e₁ and B = M₂e₂.

Selection of the sense by an electric field

Inserting (3) into the mean energy density and using (4) gives the minimum

⟨f⟩ = −χₑE²/2 − P₀·E − P₀²/(2χₑ) + w.   (10)

The spiral with reversed sense is M(−x), the image of M(x) under inversion. Inversion also takes p(x) to −p(−x), and the terms collected in w are invariant under this operation, so the minimum of w is the same for both senses. The first and third terms in (10) are equal for both senses as well. The second changes sign with P₀. Hence

⟨f⟩(reversed) − ⟨f⟩(original) = 2 P₀·E.   (11)

At fixed amplitudes and wave vector, the sense whose polarisation has a positive component along E has the lower energy. At E = 0 the two energies coincide.

5. Numerical illustration: a tilted elliptical spiral in a model antiferromagnetic oxide

The system is a model antiferromagnetic tungstate. All its parameters, including the shape and orientation of the spiral, are assumed; they are not data for the AF2 phase of MnWO₄, and the resulting polarisation is that of the model.

Use Cartesian unit vectors x̂, ŷ and ẑ. The wave vector of the envelope is Q = Q x̂, and the rotation plane is spanned by

e₁ = x̂ cos α + ẑ sin α,  e₂ = ŷ.

There is no uniform component, M₃ = 0. Since Q is perpendicular to e₂, α is the angle between Q and the rotation plane. The assumed values are:

Tilt angle: α = 30°
Moment amplitude along e₁: m₁ = 4 μB per magnetic ion
Moment amplitude along e₂: m₂ = 3 μB per magnetic ion
Volume per magnetic ion: v = 70 Å³
Period of the envelope: λ = 5 nm
Susceptibility relative to vacuum: χₑ/ε₀ = 10
Coupling coefficient: γ = 2 × 10⁻¹⁵ V m²/A²

Step 1: amplitudes. Dividing the moments by the volume per ion gives

M₁ = m₁/v = 5.30 × 10⁵ A/m,

M₂ = m₂/v = 3.97 × 10⁵ A/m.

Step 2: wave number and susceptibility.

Q = 2π/λ = 1.26 × 10⁹ m⁻¹,

χₑ = 8.85 × 10⁻¹¹ F/m.

Step 3: direction. The normal to the rotation plane is

e₃ = e₁ × e₂ = ẑ cos α − x̂ sin α.

Because ẑ × x̂ = ŷ and x̂ × x̂ = 0,

e₃ × Q = Q cos α ŷ.

The polarisation points along +ŷ for the assumed positive γ.

Step 4: magnitude. Equation (1) becomes

P₀ = γχₑM₁M₂Q cos α ŷ.

An untilted cycloid, α = 0, with the same amplitudes and period would have a polarisation of 4.69 × 10⁻⁵ C/m². The tilt multiplies this by cos α = 0.866, so

P₀ = 4.06 × 10⁻⁵ C/m² along +ŷ.

Reversing the rotation sense gives the same magnitude along −ŷ. In an assumed field of 10⁶ V/m along +ŷ, equation (11) puts the reversed spiral higher in energy by

2P₀E = 81.2 J/m³.